# Radiative lifetime of a GaAs electron facing empty hole bands

**Question.** An electron sits at the bottom of the conduction band of GaAs. The heavy- and light-hole states near the zone centre are empty of electrons, so nothing blocks its fall. How long does it live before it emits a photon, and how does that time scale with the gap, the refractive index and the interband momentum?

**Answer.** About 0.3 ns, taking the gap and refractive index of ordinary GaAs. The lifetime varies inversely with each of three quantities: the gap, the refractive index and the Kane energy $E_P$, which measures the squared interband momentum. In ordinary units,

$$\frac1\tau=\frac43\,\alpha n\,\frac{E_g}{\hbar}\,\frac{E_P}{mc^2},$$

where $\alpha$ is the fine-structure constant and $m$ the free-electron mass. This is the radiative lifetime of one electron in a uniform, transparent crystal, with the split-off valence band full. The derivation uses Hartree units, $\hbar=m=e=4\pi\varepsilon_0=1$, in which $c=1/\alpha=137.036$.

## The field of one photon in the crystal

Let the dielectric function be $\varepsilon(\omega)=n^2(\omega)$, with negligible absorption and no magnetic response. A mode of volume $V$ with classical amplitude $a$ has the electric field $E_0a\,\mathbf e\,e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ plus its complex conjugate, so $\langle E^2\rangle=2E_0^2|a|^2$. The electric energy density of a dispersive medium is $\frac{1}{8\pi}\frac{d(\omega\varepsilon)}{d\omega}\langle E^2\rangle$. The magnetic part of a plane wave is $\frac1{8\pi}\varepsilon\langle E^2\rangle$. Quantisation requires the total energy to be $\omega|a|^2$:

$$\frac{V E_0^2}{4\pi}\left[\frac{d(\omega\varepsilon)}{d\omega}+\varepsilon\right]=\omega .$$

With the group index $n_g=d(n\omega)/d\omega=n+\omega n'$, where $n'=dn/d\omega$,

$$\frac{d(\omega n^2)}{d\omega}=n^2+2n\omega n'=n^2+2n(n_g-n)=2nn_g-n^2 .$$

The bracket is therefore $2nn_g$. Since $\mathbf E=-\partial\mathbf A/\partial t$, the vector-potential amplitude is $A_0=E_0/\omega$, and

$$A_0^2=\frac{2\pi}{n\,n_g\,\omega V}.$$

## The emission rate

The electron has charge $-1$, so its kinetic energy $(\mathbf p+\mathbf A)^2/2$ contains the coupling $\mathbf A\cdot\mathbf p$. The photon's phase hardly changes across a unit cell, so the matrix element has magnitude $A_0|\mathbf e\cdot\mathbf p_{fi}|$ for a real polarisation vector $\mathbf e$. Here $\mathbf p_{fi}$ is the momentum matrix element between Bloch states. Because those states are extended, the macroscopic field is used without a local-field factor. The golden rule gives

$$\Gamma=2\pi\sum_f\sum_{\mathbf q,\mathbf e}A_0^2\,|\mathbf e\cdot\mathbf p_{fi}|^2\,\delta(\omega_{fi}-\omega_q),$$

with $\omega_{fi}$ the positive energy released.

For each polarisation the mode sum is $V(2\pi)^{-3}\int q^2dq\,d\Omega$. From $q=n\omega/c$ follows $dq/d\omega=n_g/c$, hence $q^2dq=n^2n_g\omega^2d\omega/c^3$. For one final state,

$$\Gamma_f=2\pi\,\frac{2\pi}{nn_g\omega V}\,\frac{V}{8\pi^3}\,\frac{n^2n_g\omega^2}{c^3}\int d\Omega\sum_{\mathbf e}|\mathbf e\cdot\mathbf p_{fi}|^2 .$$

The volume and the group index cancel. The prefactor becomes $n\omega/(2\pi c^3)$. The two polarisations span the plane perpendicular to $\hat{\mathbf q}$, so

$$\int d\Omega\left(|\mathbf p_{fi}|^2-|\hat{\mathbf q}\cdot\mathbf p_{fi}|^2\right)=4\pi\left(1-\frac13\right)|\mathbf p_{fi}|^2=\frac{8\pi}{3}|\mathbf p_{fi}|^2 .$$

Therefore

$$\Gamma=\frac{4n}{3c^3}\sum_f\omega_{fi}|\mathbf p_{fi}|^2 .$$

The single power of $n$ survives because a larger mode density, proportional to $n^2n_g$, meets a smaller squared field per photon, proportional to $1/(nn_g)$.

This was tested by summing discrete modes in a cubic periodic box thirty wavelengths wide. The delta function was replaced by a Gaussian with a standard deviation of 4% of the photon energy. The ratio of the sum to the formula was 1.0005 for a dispersive medium with $n=3.6$ and $n_g=4.23$, and 1.0000 for a nearly constant index.

## Which valence states receive the electron?

At the zone centre the conduction state is $S$-like and the valence states are built from $X,Y,Z$. Cubic symmetry leaves one momentum magnitude,

$$p_0=|\langle S|p_x|X\rangle|=|\langle S|p_y|Y\rangle|=|\langle S|p_z|Z\rangle|,\qquad E_P=2p_0^2 .$$

Spin–orbit coupling forms these pairs, up to phases:

- heavy holes: $(X+iY)\uparrow/\sqrt2$ and $(X-iY)\downarrow/\sqrt2$;
- light holes: $[(X+iY)\downarrow-2Z\uparrow]/\sqrt6$ and $[(X-iY)\uparrow+2Z\downarrow]/\sqrt6$;
- split-off: $[(X+iY)\downarrow+Z\uparrow]/\sqrt3$ and $[(X-iY)\uparrow-Z\downarrow]/\sqrt3$.

The momentum operator does not flip spin. For an initial $S\uparrow$ electron, only the $\uparrow$ parts count:

$$\text{heavy: }\left(\tfrac12+\tfrac12\right)p_0^2=p_0^2,\qquad
\text{light: }\left(\tfrac46+\tfrac26\right)p_0^2=p_0^2,$$

$$\text{split-off: }\left(\tfrac13+\tfrac23\right)p_0^2=p_0^2 .$$

Reversing the spin exchanges the members of each pair, so the sums are unchanged. The heavy and light holes together supply $2p_0^2=E_P$. There is one electron, so no further spin factor enters. Setting $\omega_{fi}=E_g$ gives

$$\Gamma=\frac{4nE_gE_P}{3c^3}.$$

One factor $1/c$ is $\alpha$. Restoring $\hbar$ and $m$ turns the rest into $(E_g/\hbar)(E_P/mc^2)$, which is the result stated at the start.

Emptiness elsewhere in the bands opens no extra direct channel, because the electron and photon alone must conserve crystal momentum. Transitions assisted by phonons or impurities are left out. The photon wavevector is 0.026 nm$^{-1}$. A light hole at that wavevector has an energy of about 0.3 meV, negligible beside the gap.

## Numbers for GaAs

For a room-temperature estimate, take $E_g=1.424$ eV, $E_P=25.7$ eV and $n=3.6$ as inputs. This index belongs to a crystal whose valence bands are nearly full, so the number applies when the hole bands are empty only near the zone centre. Emptying them at all wavevectors would let electrons in lower valence bands absorb light at the photon energy, so the formula for a transparent crystal would no longer apply. Here and below, digits of the material inputs beyond the second only fix the arithmetic; they are not quoted as measurements. These inputs give $E_g/\hbar=2.163\times10^{15}$ s$^{-1}$ and $E_P/mc^2=5.029\times10^{-5}$. Thus

$$\frac1\tau=\frac43\,\frac{3.6}{137.036}\,(2.163\times10^{15}\ \mathrm{s^{-1}})(5.029\times10^{-5})
=3.81\times10^9\ \mathrm{s^{-1}},$$

so $\tau=0.26$ ns.

At fixed $n$ and $E_P$, a low-temperature gap of 1.52 eV shortens this to 0.25 ns. If the split-off band were empty too, it would add half the strength at photon energy $E_g+\Delta$. With $\Delta=0.34$ eV and $n$ held fixed, the rate grows by the factor $1+\frac12(1.764/1.424)=1.62$, and the lifetime becomes 0.16 ns.

The main uncertainty within the formula is $E_P$. It is tempting to infer it from the electron mass. For $\mathbf k$ along $z$, the light holes carry $\frac23p_0^2$ of the $p_z$ strength and the split-off states $\frac13p_0^2$. Second-order perturbation theory then gives

$$\frac1{m_e}=1+2\left[\frac{2p_0^2/3}{E_g}+\frac{p_0^2/3}{E_g+\Delta}\right]
=1+\frac{E_P}{3}\left[\frac2{E_g}+\frac1{E_g+\Delta}\right].$$

With $E_P=25.7$ eV this yields $m_e=0.056$, compared with the usual GaAs value of 0.067. With the room-temperature gap, remote bands would have to contribute about $-3.0$ to $1/m_e$ to reconcile them, and ignoring those bands and fitting the mass would give $E_P=21.2$ eV and $\tau=0.32$ ns. The value 0.067 is a low-temperature mass, however, and belongs with the 1.52 eV gap. That pairing needs a remote term of only about $-2.0$, and the fit without remote bands gives $E_P=22.5$ eV, or $\tau=0.30$ ns at the room-temperature gap. A high value of 29 eV gives 0.23 ns. These choices span 0.23 to about 0.30 ns, so the estimate is only roughly 0.3 ns.

## What if the hole bands are only partly empty?

Let thermal electrons of mass $m_e$ meet parabolic hole bands $b$ with hole occupations $f_b(k)$. Keep the photon energy and momentum strength at their zone-centre values. Each band pair supplies half of $\Gamma$, so

$$\frac1{\tau_p}=\frac\Gamma2\left\langle f_{HH}(k)+f_{LH}(k)\right\rangle .$$

At low hole density, $f_b=z\,e^{-k^2/(2m_bT)}$, where $T$ is the thermal energy and $z$ is set by the density. Averaging over the electrons' Maxwell distribution gives

$$\langle f_b\rangle=z\,\frac{\int_0^\infty k^2e^{-k^2(1/m_e+1/m_b)/(2T)}dk}{\int_0^\infty k^2e^{-k^2/(2m_eT)}dk}
=z\left(1+\frac{m_e}{m_b}\right)^{-3/2},$$

because $\int_0^\infty k^2e^{-sk^2}dk$ scales as $s^{-3/2}$. The hole density is $p=z\sum_bN_b$, with $N_b=2(m_bT/2\pi)^{3/2}$. Eliminating $z$,

$$\frac1{\tau_p}=Bp,\qquad
B=\frac\Gamma2\,\frac{\sum_b(1+m_e/m_b)^{-3/2}}{\sum_bN_b}.$$

For rough masses $m_e=0.067$, $m_{HH}=0.5$ and $m_{LH}=0.08$ at 300 K, $B=2.5\times10^{-10}$ cm$^3$/s. Using the full Fermi occupations instead of the low-density limit gives:

| Hole density (cm$^{-3}$) | Zone-centre hole occupation | Radiative lifetime (ns) |
|---|---:|---:|
| $10^{18}$ | 0.10 | 4.2 |
| $10^{19}$ | 0.61 | 0.58 |
| $10^{20}$ | 0.997 | 0.27 |

The linear law would predict 4.0 ns at $10^{18}$ cm$^{-3}$, close to the full average, but 0.04 ns at $10^{20}$ cm$^{-3}$. It fails there because an occupation cannot exceed one. In this one-electron model the rate saturates at $\Gamma$.

These values are for isotropic parabolic bands and non-interacting carriers, and both choices matter below saturation. Warped hole bands with Luttinger parameters $\gamma_1,\gamma_2,\gamma_3=6.98,\,2.06,\,2.93$, coupled to the split-off band, hold more states. They give $B=1.7\times10^{-10}$ cm$^3$/s, zone-centre occupations of 0.07, 0.46 and 0.98, and lifetimes of 6.2, 0.79 and 0.28 ns. Electron–hole attraction acts the other way. A statically screened two-body estimate with the parabolic masses, thermally averaged and without Pauli blocking, raises the rate about threefold at low density, by 2.3 at $10^{18}$ cm$^{-3}$ and by at most about 1.5 at $10^{19}$ cm$^{-3}$.

Thermal motion has a modest effect even when the bands are completely empty. A Kane-model average at 300 K lowers the summed momentum strength by about 5%. The higher photon energies offset most of that loss, leaving the rate about 1% below its zone-centre value. This model leaves out the remote bands that bend the heavy-hole band downward, so it gives that band the upward curvature of a free electron instead.

## How does this compare with a real layer?

The gap, index and masses are in the GaAs range, but hole bands empty of electrons at every wavevector are an idealisation. Near the zone centre, the table shows them 61% empty at $10^{19}$ holes per cm$^3$ and almost completely empty at $10^{20}$, densities that call for heavy p-type doping. Three further effects are estimated below for the higher density; the second of them, electron–hole attraction, is stronger at lower densities, where screening is weaker.

First, exchange among holes shrinks the gap. For one parabolic heavy-hole band with Fermi wavevector $k_F=(3\pi^2p)^{1/3}$ and static dielectric constant $\varepsilon_s=12.9$, the zone-centre shift is

$$\int_{q<k_F}\frac{d^3q}{(2\pi)^3}\frac{4\pi}{\varepsilon_sq^2}=\frac{2k_F}{\pi\varepsilon_s},$$

or 0.10 eV at $10^{20}$ cm$^{-3}$. With $n$ and $E_P$ fixed, the photon energy and rate fall by about 7%. This treats the holes as simple spin-½ particles. The orbital character of real heavy-hole states turns with the direction of $\mathbf q$, and their average overlap with a zone-centre state is one half. Including it halves the shift from this band to about 0.05 eV, which alone would lower the rate by about 4%. Exchange with light holes and correlation with the hole gas are left out; each can change the gap by a few hundredths of an eV, so 4% is not the full change.

Second, holes gather near the electron. A Thomas–Fermi estimate has screening length $\lambda=[\pi\varepsilon_s/(4m_{HH}k_F)]^{1/2}=0.86$ nm, against an electron–hole Bohr radius $a_B=11.6$ nm. Solving the zero-energy radial equation

$$u''(r)=-\frac{2}{a_Br}e^{-r/\lambda}u(r)$$

with $u(0)=0$ and a unit-amplitude wave at large distance gives a contact density 1.36 times the uncorrelated one. That overstates the effect, because the equation lets the hole scatter into states already occupied by other holes. Excluding the states below $k_F$ from the same two-body problem lowers the factor to about 1.14. The rate increase is then nearer 15% than a third, though a static two-body model is crude at this density. If every heavy- and light-hole state already held a hole, no hole could rearrange within those two bands, and this enhancement would vanish.

Third, Auger recombination can dominate. A rough coefficient $C_A=10^{-30}$ cm$^6$/s, assumed independent of density, gives a lifetime $1/(C_Ap^2)$ of 10 ns at $10^{19}$ cm$^{-3}$ but 0.1 ns at $10^{20}$ cm$^{-3}$. Adding this last rate to the radiative rate in the table reduces the total lifetime from 0.27 to about 0.07 ns. This coefficient is at the low end of the values quoted for GaAs, which reach about $10^{-29}$ cm$^6$/s; that value would give a total of 0.01 ns. The coefficient may also change severalfold in so dense a hole gas, so the total is only indicative. Defects would shorten it further. Reabsorption of emitted photons across the gap, which slows the decay of the electron population at lower doping, is weak here: few valence electrons remain at the wavevectors involved.

The 0.3 ns estimate is thus a scale for radiation alone. It also assumes a crystal large compared with the internal wavelength, about 240 nm; a cavity or nearby interface changes the photon modes and requires a new mode sum. The numerical output below lists most of the values used here.

## Numbers as computed

```
Band gap = photon energy: 1.424 eV = 0.05233 hartree
Kane energy: 25.7 eV = 0.9445 hartree
Refractive index: 3.6; split-off energy: 0.34 eV
Masses e, HH, LH: 0.067, 0.5, 0.08 free masses
Static dielectric constant: 12.9; temperature: 300 K
Momentum element p0: 0.6872 atomic units
Speed of light: 137.036 atomic units
Photon angular frequency: 2.1634e+15 1/s
Kane energy / electron rest energy: 5.0294e-05
Strength heavy, light, split-off: 1.0000, 1.0000, 1.0000 p0^2
Radiative rate: 9.2189e-08 atomic units = 3.8112e+09 1/s
RADIATIVE LIFETIME: 0.2624 ns
Box sum / formula, dispersive medium: 1.00051
Box sum / formula, nearly flat index: 1.00000
Group index in dispersive test: 4.233
Photon wavevector in crystal: 0.02598 1/nm
Light-hole recoil energy: 321.429 micro-eV
Lifetime if split-off band is empty too: 0.1620 ns
Lifetime with low-temperature gap 1.52 eV: 0.2458 ns
Kane-model electron mass without remote bands: 0.0559
Remote-band term needed in inverse mass: -2.963
Kane energy from mass without remote bands: 21.19 eV
Lifetime with that Kane energy: 0.3182 ns
Lifetime with Kane energy 29.0 eV: 0.2325 ns
Thermal / zone-centre rate, empty bands: 0.9889
Thermal / zone-centre momentum strength: 0.9527
Low-density radiative coefficient B: 2.482e-10 cm^3/s
p = 1e+18 cm^-3: zone-centre hole occupation 0.0991, thermal radiative lifetime 4.201 ns
p = 1e+19 cm^-3: zone-centre hole occupation 0.6051, thermal radiative lifetime 0.584 ns
p = 1e+20 cm^-3: zone-centre hole occupation 0.9966, thermal radiative lifetime 0.266 ns
Hole-exchange gap shrinkage at 1e20 cm^-3: 0.102 eV
Resulting fractional fall in photon energy: 0.072
Screening length at 1e20 cm^-3: 0.864 nm
Electron-hole Bohr radius: 11.55 nm
Screened contact enhancement: 1.361
Rough Auger coefficient: 1e-30 cm^6/s
Auger lifetime at p = 1e+19 cm^-3: 10.000 ns
Auger lifetime at p = 1e+20 cm^-3: 0.100 ns
```
